# How vibrational mixing entropy lowers an alloy's critical temperature: test program

```python
"""
Result under test: a regular solution with free energy of mixing per site
  G = Om x(1-x) + kT [x ln x + (1-x) ln(1-x)] - T s k x(1-x)
has the critical temperature Tc = Om / ((2 + s) k).
Om: interaction energy (eV per mixing site); s: vibrational mixing entropy
coefficient (units of k per mixing site); x: fraction of the second species;
k: Boltzmann constant (eV/K). The numbers are in the regime of InGaN.
Critical temperatures are found from second differences of free energies.
"""
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.optimize import brentq, minimize

k = k_joule / charge
Om, s = 0.26, 0.5


def ideal(x):
    return x * np.log(x) + (1 - x) * np.log(1 - x)


def gibbs(x, T, om=Om, sv=s):
    return om * x * (1 - x) + k * T * ideal(x) - T * sv * k * x * (1 - x)


def least_curvature(g, T):
    x = np.linspace(0.02, 0.98, 961)
    h = 1e-3
    return np.min((g(x + h, T) - 2 * g(x, T) + g(x - h, T)) / h**2)


def critical_temperature(g):
    return brentq(lambda T: least_curvature(g, T), 300, 4000, xtol=1e-8)


# Critical temperature: numerical loss of convexity against the formula
for om_test, s_test in [(0.26, 0.5), (0.26, 0.0), (0.4, -0.4), (0.15, 1.0)]:
    found = critical_temperature(
        lambda x, T: gibbs(x, T, om_test, s_test))
    assert abs(found / (om_test / ((2 + s_test) * k)) - 1) < 1e-5
Tc = critical_temperature(gibbs)
Tc0 = critical_temperature(lambda x, T: gibbs(x, T, Om, 0.0))
Tc_atom = critical_temperature(lambda x, T: gibbs(x, T, Om, 2 * s))
assert abs(Tc - 1210) < 5

# The vibrational term leaves the mixing enthalpy unchanged
slope = (gibbs(0.3, 1001.0) - gibbs(0.3, 999.0)) / 2
assert abs(gibbs(0.3, 1000.0) - 1000 * slope - Om * 0.3 * 0.7) < 1e-10

# Phase boundaries at a growth temperature
T_grow = 1050.0


def spinodal(T, sv):
    return 0.5 - np.sqrt(0.25 - k * T / (2 * (Om - sv * k * T)))


def binodal(T, sv):
    w = Om / (k * T) - sv
    return brentq(lambda x: np.log((1 - x) / x) - w * (1 - 2 * x),
                  1e-8, spinodal(T, sv))


mean_x = 0.4
left = np.arange(0.001, 0.3995, 0.001)[:, None]
right = np.arange(0.401, 0.9995, 0.001)[None, :]
share = (mean_x - left) / (right - left)
for sv in (0.0, s):
    total = ((1 - share) * gibbs(left, T_grow, Om, sv)
             + share * gibbs(right, T_grow, Om, sv))
    i, j = np.unravel_index(np.argmin(total), total.shape)
    # tolerance: two steps of the composition grid
    assert abs(left[i, 0] - binodal(T_grow, sv)) < 0.002
    assert abs(right[0, j] - 1 + binodal(T_grow, sv)) < 0.002
xs = spinodal(T_grow, s)
h = 1e-3
curv = [(gibbs(c + h, T_grow) - 2 * gibbs(c, T_grow)
         + gibbs(c - h, T_grow)) / h**2 for c in (xs - 0.01, xs + 0.01)]
assert curv[0] > 0 > curv[1]

# Six oscillators per site: three acoustic-like and three optical-like
modes_A = np.array([0.025] * 3 + [0.080] * 3)
modes_B = np.array([0.018] * 3 + [0.065] * 3)


def mode_energies(x):
    x = np.atleast_1d(x)[:, None]
    return np.exp((1 - x) * np.log(modes_A) + x * np.log(modes_B)
                  - s / 6 * x * (1 - x))


def entropy_from_levels(x, T):
    total = 0.0
    for energy in mode_energies(x)[0]:
        levels = np.arange(int(40 * k * T / energy) + 1) * energy
        p = np.exp(-levels / (k * T))
        p /= p.sum()
        total -= np.sum(p * np.log(p))
    return total


T_hot = 20000.0
for x in (0.25, 0.5):
    mixing = (entropy_from_levels(x, T_hot)
              - (1 - x) * entropy_from_levels(0.0, T_hot)
              - x * entropy_from_levels(1.0, T_hot))
    # tolerance: small quantum remainder at finite temperature
    assert abs(mixing / (s * x * (1 - x)) - 1) < 2e-3


def gibbs_quantum(x, T):
    u = mode_energies(x) / (k * T)
    vib = k * T * np.sum(np.log(2 * np.sinh(u / 2)), axis=1)
    return gibbs(x, T, Om, 0.0) + vib


Tc_quantum = critical_temperature(gibbs_quantum)
u_mid = mode_energies(0.5)[0] / (k * Tc)
L1 = np.log(modes_B / modes_A)
L2 = s / 3
Q = np.sum(u_mid**2 / 12 * (L2 + 2 * L1**2))
quantum_estimate = -Tc * Q / (4 + 2 * s)
# tolerance: next order in u and in the shift itself
assert abs((Tc_quantum - Tc) / quantum_estimate - 1) < 0.05

# Short-range order: pair approximation with z neighbours
z = 12


def gibbs_pair(x, T):
    om_eff = Om - s * k * T
    b = np.exp(-2 * om_eff / (z * k * T))
    q = (-b + np.sqrt(b * b + 4 * (1 - b) * b * x * (1 - x))) / (2 * (1 - b))
    paa, pbb = 1 - x - q, x - q
    pairs = 2 * q * np.log(q) + paa * np.log(paa) + pbb * np.log(pbb)
    return om_eff * q + k * T * (z / 2 * pairs - (z - 1) * ideal(x))


Tc_pair = critical_temperature(gibbs_pair)
pair_formula = Om / (k * (z * np.log(z / (z - 2)) + s))
assert abs(Tc_pair / pair_formula - 1) < 1e-4


# Composition-dependent interaction Om [1 + a(1-2x)]
def asymmetric_tc(a):
    return critical_temperature(
        lambda x, T: gibbs(x, T) + Om * a * x * (1 - x) * (1 - 2 * x))


asym = 0.1
Tc_asym = asymmetric_tc(asym)
for a, tolerance in ((0.02, 0.02), (asym, 0.10)):
    # tolerance: terms of fourth order in a
    rise = asymmetric_tc(a) / Tc - 1
    assert abs(rise / (45 * a**2 / 16) - 1) < tolerance

# Coherency energy of lamellae with one common in-plane lattice
a_GaN, a_InN, c_over_a = 0.319, 0.354, 1.62
young, poisson = 260.0, 0.25
a_mean = (a_GaN + a_InN) / 2
misfit = (a_InN - a_GaN) / a_mean
volume = np.sqrt(3) / 4 * c_over_a * a_mean**3
biaxial = young / (1 - poisson)
B = biaxial * 1e9 * misfit**2 * volume * 1e-27 / charge
lam = poisson / ((1 + poisson) * (1 - 2 * poisson))
mu = 1 / (2 * (1 + poisson))


def stack_energy(v):
    # strains in units of misfit times composition amplitude, Young = 1
    energy = 0.0
    for sign, normal in ((1, v[1]), (-1, v[2])):
        plane = v[0] - sign
        energy += 0.5 * (0.5 * lam * (2 * plane + normal)**2
                         + mu * (2 * plane**2 + normal**2))
    return energy


relaxed = minimize(stack_energy, [0.3, 0.1, -0.2]).fun
assert abs(relaxed / (biaxial / young) - 1) < 1e-5
assert B > Om
for T in (20.0, 300.0, T_grow):
    assert least_curvature(
        lambda x, t: gibbs(x, t) + B * (x - 0.5)**2, T) > 0

print(f"Boltzmann constant: {k:.6e} eV/K")
print(f"Interaction Om: {Om:.2f} eV per mixing site")
print(f"Vibrational coefficient s: {s:.2f} k_B per mixing site")
print(f"Tc without vibrational entropy: {Tc0:.1f} K")
print(f"Tc with vibrational entropy: {Tc:.1f} K = {Tc - 273.15:.1f} deg C")
print(f"Lowering of Tc: {Tc0 - Tc:.1f} K")
print(f"Relative lowering of Tc: {100 * (1 - Tc / Tc0):.2f} %")
print(f"First-order estimate of lowering: {100 * s / 2:.2f} %")
print(f"k_B Tc: {k * Tc:.4f} eV")
print(f"Effective interaction at Tc: {Om - s * k * Tc:.4f} eV")
print(f"Configurational entropy at x=1/2: {-ideal(0.5):.4f} k_B")
print(f"Vibrational mixing entropy at x=1/2: {s / 4:.4f} k_B")
print(f"Mean mode softening at x=1/2: {100 * (1 - np.exp(-s / 24)):.2f} %")
print(f"Tc if 0.5 k_B were per atom, two atoms/site: {Tc_atom:.1f} K")
print(f"Growth temperature: {T_grow:.0f} K")
print(f"k_B T at growth: {k * T_grow:.5f} eV")
for name, sv in (("without", 0.0), ("with", s)):
    print(f"Om_eff/(k_B T) at growth, {name} vibrations: "
          f"{Om / (k * T_grow) - sv:.4f}")
    xb, xsp = binodal(T_grow, sv), spinodal(T_grow, sv)
    print(f"Binodal x at growth, {name} vibrations: {xb:.4f}, {1 - xb:.4f}")
    print(f"Spinodal x at growth, {name} vibrations: {xsp:.4f}, {1 - xsp:.4f}")
print("Phonon energies, GaN-like (3 modes each): "
      f"{1000 * modes_A[0]:.0f}, {1000 * modes_A[3]:.0f} meV")
print("Phonon energies, InN-like (3 modes each): "
      f"{1000 * modes_B[0]:.0f}, {1000 * modes_B[3]:.0f} meV")
print(f"Quantum curvature term Q at Tc: {Q:.4f}")
print(f"Tc with quantum vibrations: {Tc_quantum:.1f} K")
print(f"Quantum shift, numerical: {Tc_quantum - Tc:.2f} K")
print(f"Quantum shift, leading formula: {quantum_estimate:.2f} K")
print(f"Neighbours z in pair approximation: {z}")
print(f"Tc in pair approximation: {Tc_pair:.1f} K")
print(f"Shift from pair short-range order: {Tc_pair - Tc:.1f} K")
print(f"Assumed interaction asymmetry a: {asym:.2f}")
print(f"Tc with asymmetry: {Tc_asym:.1f} K")
print(f"Shift from asymmetry: {Tc_asym - Tc:.1f} K")
print(f"Lattice constants a, GaN and InN: {a_GaN:.3f}, {a_InN:.3f} nm")
print(f"Ratio c/a: {c_over_a:.2f}")
print(f"Relative lattice misfit: {misfit:.4f}")
print(f"Young modulus: {young:.0f} GPa; Poisson ratio: {poisson:.2f}")
print(f"Biaxial modulus: {biaxial:.1f} GPa")
print(f"Volume per cation: {volume:.5f} nm^3")
print(f"Coherency coefficient B: {B:.3f} eV per mixing site")
print(f"Om - B for coherent unmixing: {Om - B:.3f} eV")
print("all tests passed")
```

It prints:

```
Boltzmann constant: 8.617333e-05 eV/K
Interaction Om: 0.26 eV per mixing site
Vibrational coefficient s: 0.50 k_B per mixing site
Tc without vibrational entropy: 1508.6 K
Tc with vibrational entropy: 1206.9 K = 933.7 deg C
Lowering of Tc: 301.7 K
Relative lowering of Tc: 20.00 %
First-order estimate of lowering: 25.00 %
k_B Tc: 0.1040 eV
Effective interaction at Tc: 0.2080 eV
Configurational entropy at x=1/2: 0.6931 k_B
Vibrational mixing entropy at x=1/2: 0.1250 k_B
Mean mode softening at x=1/2: 2.06 %
Tc if 0.5 k_B were per atom, two atoms/site: 1005.7 K
Growth temperature: 1050 K
k_B T at growth: 0.09048 eV
Om_eff/(k_B T) at growth, without vibrations: 2.8735
Binodal x at growth, without vibrations: 0.0838, 0.9162
Spinodal x at growth, without vibrations: 0.2243, 0.7757
Om_eff/(k_B T) at growth, with vibrations: 2.3735
Binodal x at growth, with vibrations: 0.1787, 0.8213
Spinodal x at growth, with vibrations: 0.3017, 0.6983
Phonon energies, GaN-like (3 modes each): 25, 80 meV
Phonon energies, InN-like (3 modes each): 18, 65 meV
Quantum curvature term Q at Tc: 0.0330
Tc with quantum vibrations: 1198.9 K
Quantum shift, numerical: -7.93 K
Quantum shift, leading formula: -7.96 K
Neighbours z in pair approximation: 12
Tc in pair approximation: 1122.5 K
Shift from pair short-range order: -84.3 K
Assumed interaction asymmetry a: 0.10
Tc with asymmetry: 1238.9 K
Shift from asymmetry: 32.1 K
Lattice constants a, GaN and InN: 0.319, 0.354 nm
Ratio c/a: 1.62
Relative lattice misfit: 0.1040
Young modulus: 260 GPa; Poisson ratio: 0.25
Biaxial modulus: 346.7 GPa
Volume per cation: 0.02673 nm^3
Coherency coefficient B: 0.626 eV per mixing site
Om - B for coherent unmixing: -0.366 eV
all tests passed
```
